\section*{Why are the Coulomb coefficients of $l^n$ sums of products of unit-tensor matrix elements?}

\textbf{Question.} I want the term energies of the free Cr$^{3+}$ ion, taken as the single configuration $3d^3$, in the form $\sum_k f_kF^k$. The formula I am trying to use for $n$ equivalent electrons is
\begin{equation*}
f_k=\frac12\langle l\|C^k\|l\rangle^2\left[\frac{1}{2L+1}\sum_{a''L''}\langle a''L''\|U^k\|aL\rangle\langle a''L''\|U^k\|a'L\rangle-\frac{n\,\delta_{aa'}}{2l+1}\right].
\end{equation*}
The repulsion is a two-electron operator, while $U^k$ is a one-electron operator. How can one determine the other, where does the subtracted term come from, and which states belong in the sum? Can this be derived in two different ways, and what does each way assume? I would also like to see it applied to $d^3$, where the term ${}^2D$ occurs twice.

\bigskip
\textbf{Answer.} Inside one shell, a sum over pairs of electrons is half the scalar square of $U^k$, once the terms that pair an electron with itself have been removed. The first derivation shows this by operator algebra. The second evaluates both sides separately with coefficients of fractional parentage, and proves them equal through a symmetry of the $9j$ symbol.

\subsection*{Premises and conventions}

The $n$ electrons move in a central field that stands for the nucleus and the closed shells. They share one orbital angular momentum $l$ and one real, normalised radial function $R(r)$. Spin-dependent interactions are left out. The repulsion
\begin{equation}
V=\sum_{i<j}\frac{e^2}{4\pi\varepsilon_0r_{ij}}
\end{equation}
is taken to first order, so we need its matrix between the antisymmetric states of $l^n$.

These states have an orthonormal basis $|aSLM_SM\rangle$, where $a$ distinguishes terms with the same $S$ and $L$. Since $V$ commutes with the total spin and the total orbital angular momentum, its matrix is diagonal in $S,L,M_S,M$ and independent of the two projections. It can connect different values of $a$. I keep $S$ and $M_S$ fixed, suppress them where possible, and write $[x]=2x+1$.

With Condon--Shortley phases, let $C^k_q=\sqrt{4\pi/[k]}\,Y_{kq}$, and define the scalar product of two tensors by $A^k\cdot B^k=\sum_q(-1)^qA^k_qB^k_{-q}$. The Legendre expansion and the addition theorem give
\begin{equation}
\frac1{r_{ij}}=\sum_k\frac{r_<^k}{r_>^{k+1}}\;C^k(i)\cdot C^k(j),
\end{equation}
where $r_<$ and $r_>$ are the smaller and the larger of the two radii. Every pair has the same radial integrals,
\begin{equation}
F^k=\frac{e^2}{4\pi\varepsilon_0}\int_0^\infty\!\!\int_0^\infty\frac{r_<^k}{r_>^{k+1}}R(r_1)^2R(r_2)^2\,r_1^2r_2^2\,dr_1\,dr_2 .
\end{equation}

Reduced matrix elements refer to orbital space and are defined by the Wigner--Eckart theorem in the form
\begin{equation}\label{eq:we}
\langle a''L''M''|T^k_q|aLM\rangle=(-1)^{L''-M''}\begin{pmatrix}L''&k&L\\-M''&q&M\end{pmatrix}\langle a''L''\|T^k\|aL\rangle .
\end{equation}
The integral of three spherical harmonics then gives
\begin{equation}
c_k\equiv\langle l\|C^k\|l\rangle=(-1)^l[l]\begin{pmatrix}l&k&l\\0&0&0\end{pmatrix}.
\end{equation}
This is real and nonzero for $k=0,2,\dots,2l$ and vanishes otherwise, so $k$ takes these values from here on. The unit tensor $u^k$ acts within the $2l+1$ orbitals of the shell and is defined by
\begin{equation}
\langle l\|u^k\|l\rangle=1,\qquad U^k=\sum_{i=1}^nu^k(i).
\end{equation}

The two factors of $C^k(i)\cdot C^k(j)$ act on different electrons. Between states of $l^n$, each can therefore be replaced by its block within the shell, which is $c_ku^k$. The matrix of $V$ is $\sum_kf_kF^k$, with
\begin{equation}\label{eq:def}
f_k(a,a')=c_k^2\,\langle aLM|\sum_{i<j}u^k(i)\cdot u^k(j)|a'LM\rangle .
\end{equation}
Define also
\begin{equation}\label{eq:W}
W_k(a,a')=\frac1{[L]}\sum_{a''L''}\langle a''L''\|U^k\|aL\rangle^*\,\langle a''L''\|U^k\|a'L\rangle ,
\end{equation}
where the sum covers all terms of $l^n$ with the same spin $S$. The statement to be proved is
\begin{equation}\label{eq:main}
\boxed{\,f_k(a,a')=\frac{c_k^2}{2}\left[W_k(a,a')-\frac{n\,\delta_{aa'}}{[l]}\right]}
\end{equation}
For real reduced elements this is your formula.

\subsection*{First derivation: completing the square}

\textbf{Step 1: the pair sum.} Operators of different electrons commute, so $u^k(i)\cdot u^k(j)=u^k(j)\cdot u^k(i)$ for $i\ne j$. Expanding $U^k\cdot U^k$ thus produces every pair twice and every electron once with itself:
\begin{equation}\label{eq:square}
\sum_{i<j}u^k(i)\cdot u^k(j)=\frac12\left[U^k\cdot U^k-\sum_iu^k(i)\cdot u^k(i)\right].
\end{equation}
Both terms on the right are scalar squares, and one calculation will serve for both.

\textbf{Step 2: the matrix of a scalar square.} The spherical harmonics obey $(C^k_q)^*=(-1)^qC^k_{-q}$. Because $c_k$ is real and nonzero, both $T^k=u^k$ and $T^k=U^k$ inherit the relation $(T^k_q)^\dagger=(-1)^qT^k_{-q}$. Renaming $q$ as $-q$ in the scalar product gives
\begin{equation}
T^k\cdot T^k=\sum_q(T^k_q)^\dagger\,T^k_q .
\end{equation}
Suppose that the states $|a''L''M''\rangle$ form an orthonormal basis of a space that $T^k$ maps into itself. Inserting this basis between the two factors yields
\begin{equation}
\langle aLM|T^k\cdot T^k|a'LM\rangle=\sum_{a''L''}\sum_{M''q}\langle a''L''M''|T^k_q|aLM\rangle^*\langle a''L''M''|T^k_q|a'LM\rangle .
\end{equation}
Apply \eqref{eq:we} to both factors. They carry the same phase and the same $3j$ symbol, so the phase squares to one. For $L'',k,L$ that satisfy the triangle condition, the orthogonality of the $3j$ symbols gives
\begin{equation}
\sum_{M''q}\begin{pmatrix}L''&k&L\\-M''&q&M\end{pmatrix}^2=\frac1{[L]} .
\end{equation}
Other values of $L''$ do not contribute, and their reduced elements are set to zero. Hence
\begin{equation}\label{eq:lemma}
\langle aLM|T^k\cdot T^k|a'LM\rangle=\frac1{[L]}\sum_{a''L''}\langle a''L''\|T^k\|aL\rangle^*\langle a''L''\|T^k\|a'L\rangle .
\end{equation}

\textbf{Step 3: one electron.} Take $T^k=u^k$ on the orbitals of the shell. There is one intermediate term, $L''=l$, and its reduced element is one. A scalar operator is diagonal in the projection, so \eqref{eq:lemma} determines it completely:
\begin{equation}\label{eq:self}
u^k(i)\cdot u^k(i)=\frac1{[l]} .
\end{equation}
The $n$ self terms together have the matrix $n\,\delta_{aa'}/[l]$. They are built from $u^k$, whose intermediate states stay in the shell, so they are not to be evaluated with the unrestricted identity $C^k\cdot C^k=1$.

\textbf{Step 4: all electrons.} Take $T^k=U^k$. This operator commutes with every permutation of the electrons, so it maps antisymmetric states to antisymmetric states. It keeps each electron in the shell, and it commutes with the total spin. The states of $l^n$ with the given $S$ and $M_S$ therefore form a space of the kind required in Step 2, and \eqref{eq:lemma} becomes
\begin{equation}\label{eq:UU}
\langle aLM|U^k\cdot U^k|a'LM\rangle=W_k(a,a').
\end{equation}
Substituting \eqref{eq:self} and \eqref{eq:UU} into \eqref{eq:square}, and the result into \eqref{eq:def}, proves \eqref{eq:main}. The intermediate states are the Pauli-allowed terms of the same spin with $|L-k|\le L''\le L+k$, each repeated term being counted separately.

\subsection*{Second derivation: fractional parentage and recoupling}

\textbf{Step 1: parents and grandparents.} Let $n\ge2$. Let $p=(a_pS_pL_p)$ label the antisymmetric terms of the first $n-1$ electrons, and let $|p,l;SL\rangle$ be such a parent coupled to electron $n$. These states are orthonormal, and the terms of $l^n$ are combinations of them:
\begin{equation}\label{eq:cfp}
|aSL\rangle=\sum_pG^L_{ap}\,|p,l;SL\rangle,\qquad\sum_pG^L_{ap}G^L_{a'p}=\delta_{aa'} .
\end{equation}
Each parent is expanded in the same way, with coefficients $G_{pg}$, in the terms $g=(a_gS_gL_g)$ of the first $n-2$ electrons. For $n=2$ the grandparent $g$ is the empty shell. Clebsch--Gordan coefficients are real, so with real parents the antisymmetriser has a real symmetric matrix in the basis $|p,l;SL\rangle$. Its eigenvectors can be chosen real, and by induction on $n$ we take all the $G$ real.

\textbf{Step 2: the Coulomb coefficient from the last pair.} Recouple electrons $n-1$ and $n$ to a pair with spin $s$ and orbital angular momentum $\lambda$. The orbital and spin recoupling coefficients are
\begin{equation}\label{eq:rho}
\begin{aligned}
\rho_g(L_p,\lambda)&=(-1)^{L_g+L}\sqrt{[L_p][\lambda]}\begin{Bmatrix}L_g&l&L_p\\l&L&\lambda\end{Bmatrix},\\
\sigma_g(S_p,s)&=(-1)^{S_g+S+1}\sqrt{[S_p][s]}\begin{Bmatrix}S_g&\frac12&S_p\\\frac12&S&s\end{Bmatrix}.
\end{aligned}
\end{equation}
The amplitude of the grandparent $g$ and the pair $(s,\lambda)$ in the state $|aSL\rangle$ is then
\begin{equation}\label{eq:t}
t_a(g,s,\lambda)=\sum_pG^L_{ap}\,G_{pg}\,\sigma_g(S_p,s)\,\rho_g(L_p,\lambda).
\end{equation}
Exchanging the two electrons multiplies the orbital part of the pair by $(-1)^\lambda$ and its spin part by $(-1)^{s+1}$. The whole state is antisymmetric, so $t_a$ vanishes unless $s+\lambda$ is even.

Racah's formula for a scalar product of tensors acting on two coupled systems gives the value of $u^k(n-1)\cdot u^k(n)$ in the pair state as
\begin{equation}
(-1)^\lambda\begin{Bmatrix}l&l&\lambda\\l&l&k\end{Bmatrix}.
\end{equation}
Between antisymmetric states all $n(n-1)/2$ pairs contribute equally. Equation \eqref{eq:def} therefore becomes
\begin{equation}\label{eq:pair}
f_k(a,a')=\frac{n(n-1)}2\,c_k^2\sum_{gs\lambda}t_a\,t_{a'}\,(-1)^\lambda\begin{Bmatrix}l&l&\lambda\\l&l&k\end{Bmatrix}.
\end{equation}
This is the left side of \eqref{eq:main}. The remaining steps evaluate the right side.

\textbf{Step 3: the reduced elements.} Between antisymmetric states $U^k$ can be replaced by $n\,u^k(n)$, which is diagonal in the parent. The formula for a tensor acting on the second member of a coupled state gives
\begin{equation}\label{eq:red}
\langle a''L''\|U^k\|aL\rangle=n\sqrt{[L][L'']}\sum_pG^{L''}_{a''p}G^L_{ap}\,(-1)^{L_p+l+L''+k}\begin{Bmatrix}l&L''&L_p\\L&l&k\end{Bmatrix}.
\end{equation}
Inserting this twice in \eqref{eq:W}, we obtain
\begin{equation}\label{eq:Wpar}
W_k=n^2\sum_{pp'}G^L_{ap}G^L_{a'p'}(-1)^{L_p+L_{p'}}\sum_{L''}[L'']\begin{Bmatrix}l&L''&L_p\\L&l&k\end{Bmatrix}\begin{Bmatrix}l&L''&L_{p'}\\L&l&k\end{Bmatrix}\Pi^{L''}_{pp'},
\end{equation}
where $\Pi^{L''}_{pp'}=\sum_{a''}G^{L''}_{a''p}G^{L''}_{a''p'}$.

\textbf{Step 4: the sum over $a''$.} By \eqref{eq:cfp}, $\Pi^{L''}$ is the matrix of the projector onto antisymmetric states in the basis $|p,l;SL''\rangle$. It is the zero matrix when $l^n$ has no term with these $S$ and $L''$, so the sum over $L''$ may cover every value allowed by the $6j$ symbols.

Each permutation of $n$ electrons is a permutation of the first $n-1$, followed either by the identity or by one transposition $P_{jn}$. The antisymmetrising projectors are thus related by
\begin{equation}
\mathcal A_n=\frac1n\Bigl(1-\sum_{j<n}P_{jn}\Bigr)\mathcal A_{n-1}.
\end{equation}
On our basis $\mathcal A_{n-1}$ equals one. All the $P_{jn}$ have the same matrix, because for $j<n-1$ we have $P_{jn}=P_{j,n-1}P_{n-1,n}P_{j,n-1}$, and each outer factor gives $-1$ on a parent.

The exchange $P_{n-1,n}$ is diagonal in $g$ and is a product of a spin exchange and an orbital exchange. The spin factor, evaluated in the pair basis, is
\begin{equation}\label{eq:X}
X_g(S_p,S_{p'})=\sum_s(-1)^{s+1}\sigma_g(S_p,s)\,\sigma_g(S_{p'},s).
\end{equation}
The orbital factor is the recoupling coefficient that interchanges the order in which the two electrons are added to $L_g$, which is a phase times one $6j$ symbol. Together they give
\begin{equation}\label{eq:proj}
n\,\Pi^{L''}_{pp'}=\delta_{pp'}-(n-1)\sum_gG_{pg}G_{p'g}\,X_g\,(-1)^{L_p+L_{p'}}\sqrt{[L_p][L_{p'}]}\begin{Bmatrix}l&L_g&L_p\\l&L''&L_{p'}\end{Bmatrix},
\end{equation}
for parents that can couple to $S$ and $L''$. The two terms split \eqref{eq:Wpar} into an identity part and an exchange part, $W_k=W_k^{\rm id}+W_k^{\rm ex}$.

\textbf{Step 5: the identity part.} The orthogonality of the $6j$ symbols reads
\begin{equation}
\sum_{L''}[L'']\begin{Bmatrix}l&L''&L_p\\L&l&k\end{Bmatrix}^2=\frac1{[l]} .
\end{equation}
With the normalisation in \eqref{eq:cfp}, it gives
\begin{equation}\label{eq:id}
W_k^{\rm id}=\frac n{[l]}\sum_pG^L_{ap}G^L_{a'p}=\frac{n\,\delta_{aa'}}{[l]} .
\end{equation}

\textbf{Step 6: the exchange part.} The phases $(-1)^{L_p+L_{p'}}$ in \eqref{eq:Wpar} and \eqref{eq:proj} cancel, leaving
\begin{equation}\label{eq:ex}
W_k^{\rm ex}=-n(n-1)\sum_{gpp'}G^L_{ap}G_{pg}\,G^L_{a'p'}G_{p'g}\,X_g\sqrt{[L_p][L_{p'}]}\;Z ,
\end{equation}
with
\begin{equation}\label{eq:Z}
Z=\sum_{L''}[L'']\begin{Bmatrix}l&L_g&L_p\\l&L''&L_{p'}\end{Bmatrix}\begin{Bmatrix}l&L''&L_p\\L&l&k\end{Bmatrix}\begin{Bmatrix}l&L''&L_{p'}\\L&l&k\end{Bmatrix}.
\end{equation}
For integer arguments the $9j$ symbol has the expansion
\begin{equation}\label{eq:nine}
\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\\j_7&j_8&j_9\end{Bmatrix}=\sum_x[x]\begin{Bmatrix}j_1&j_2&j_3\\j_6&j_9&x\end{Bmatrix}\begin{Bmatrix}j_4&j_5&j_6\\j_2&x&j_8\end{Bmatrix}\begin{Bmatrix}j_7&j_8&j_9\\x&j_1&j_4\end{Bmatrix}.
\end{equation}
The symmetries of the $6j$ symbols bring \eqref{eq:Z} to this form with $x=L''$. A $9j$ symbol is unchanged by a cyclic permutation of its columns, so
\begin{equation}
Z=\begin{Bmatrix}l&L_p&L_g\\k&l&l\\l&L&L_{p'}\end{Bmatrix}=\begin{Bmatrix}L_g&l&L_p\\l&k&l\\L_{p'}&l&L\end{Bmatrix}.
\end{equation}
Now expand the second symbol by \eqref{eq:nine}, calling the summation variable $\lambda$:
\begin{equation}
Z=\sum_\lambda[\lambda]\begin{Bmatrix}L_g&l&L_p\\l&L&\lambda\end{Bmatrix}\begin{Bmatrix}L_g&l&L_{p'}\\l&L&\lambda\end{Bmatrix}\begin{Bmatrix}l&l&\lambda\\l&l&k\end{Bmatrix}.
\end{equation}
The sum over the intermediate angular momentum of the whole shell has become a sum over the angular momentum of one pair. Comparison with \eqref{eq:rho} shows that
\begin{equation}
\sqrt{[L_p][L_{p'}]}\;Z=\sum_\lambda\rho_g(L_p,\lambda)\,\rho_g(L_{p'},\lambda)\begin{Bmatrix}l&l&\lambda\\l&l&k\end{Bmatrix}.
\end{equation}
Put this and \eqref{eq:X} into \eqref{eq:ex}. The sums over $p$ and $p'$ separate, and each forms an amplitude \eqref{eq:t}:
\begin{equation}
W_k^{\rm ex}=n(n-1)\sum_{gs\lambda}t_a\,t_{a'}\,(-1)^s\begin{Bmatrix}l&l&\lambda\\l&l&k\end{Bmatrix}.
\end{equation}
Wherever the amplitudes are nonzero, $(-1)^s=(-1)^\lambda$. By \eqref{eq:pair}, therefore, $W_k^{\rm ex}=2f_k/c_k^2$. Adding \eqref{eq:id} gives
\begin{equation}
W_k(a,a')=\frac{n\,\delta_{aa'}}{[l]}+\frac{2f_k(a,a')}{c_k^2},
\end{equation}
which is \eqref{eq:main}.

\subsection*{What each route assumes}

\textbf{Both routes} start from \eqref{eq:def}. They assume a single configuration, a spin-independent repulsion treated to first order, and one radial function for all electrons and all terms. The common radial function is what allows $F^k$ to be taken out of the sum over pairs. Both use the normalisation \eqref{eq:we}, which fixes the factors $1/[L]$ and $1/[l]$.

\textbf{The first route} needs the commutation of operators of different electrons, the adjoint relation of $u^k$, the orthogonality of the $3j$ symbols, and a complete set of intermediate states. Antisymmetry enters in Step 4, where it identifies a space closed under $U^k$. The argument holds unchanged on any other space of $n$ particles in the shell that is closed under rotations and under $U^k$. It allows complex phases and includes $n=1$, where the bracket in \eqref{eq:main} vanishes. It does not supply the values of the reduced elements. The subtracted term is the pairing of each electron with itself.

\textbf{The second route} needs $n\ge2$, complete orthonormal sets of parents and grandparents, a fixed coupling order, and the $6j$ and $9j$ identities quoted. It uses neither \eqref{eq:square} nor \eqref{eq:lemma}. The fermion sign enters twice, in the minus sign of \eqref{eq:proj} and in the rule that $s+\lambda$ is even, and the two signs cancel. The choice of real coefficients is no restriction, since $f_k$ and $W_k$ transform alike under a unitary change of the labels $a$. This route supplies the reduced elements through \eqref{eq:proj} and \eqref{eq:red}. The subtracted term comes from the identity in the antisymmetriser.

\subsection*{The $d^3$ configuration of Cr$^{3+}$}

For $k=0$ we have $U^0=n/\sqrt{[l]}$ and $c_0^2=[l]$, so \eqref{eq:main} gives $f_0=\delta_{aa'}\,n(n-1)/2$. With $n=3$, every term is shifted by $3F^0$. For $l=2$ we have $c_2^2=c_4^2=10/7$, and hence
\begin{equation}\label{eq:d3}
f_k(a,a')=\frac57\left[W_k(a,a')-\frac35\,\delta_{aa'}\right],\qquad k=2,4 .
\end{equation}

The parents are the terms ${}^1S,{}^3P,{}^1D,{}^3F,{}^1G$ of $d^2$. The grandparent is a single $d$ electron, with $G_{pg}=1$. For the quartets \eqref{eq:X} gives $X=1$. For the doublets it gives $X(0,0)=1/2$, $X(1,1)=-1/2$ and $X(0,1)=X(1,0)=\sqrt3/2$.

The trace of the projector \eqref{eq:proj} counts the terms with given $S$ and $L$. It yields ${}^4P$, ${}^4F$, ${}^2P$, ${}^2F$, ${}^2G$ and ${}^2H$ once each and ${}^2D$ twice. These contain $120=\binom{10}{3}$ states and so exhaust the configuration. For a term that occurs once, any nonzero column of the projector, after normalisation, gives the parentage coefficients.

On the parents $({}^3P,{}^3F)$ the coefficients are $(0.730,\,0.683)$ for ${}^4P$ and $(-0.447,\,0.894)$ for ${}^4F$. Equation \eqref{eq:red} then gives these squared reduced elements:
\begin{center}
\begin{tabular}{cccc}
$k$ & $\langle{}^4P\|U^k\|{}^4P\rangle^2$ & $\langle{}^4P\|U^k\|{}^4F\rangle^2$ & $\langle{}^4F\|U^k\|{}^4F\rangle^2$\\ \hline
2 & $0.84$ & $0.96$ & $0.24$\\
4 & $0$ & $0.40$ & $2.20$
\end{tabular}
\end{center}
For example, the ${}^4F$ term has two intermediate terms, and
\begin{equation}
f_2({}^4F)=\frac57\left[\frac{0.96+0.24}{7}-\frac35\right]=-0.3061.
\end{equation}
Its state with $M=3$ and $M_S=3/2$ is the single determinant with $m=2,1,0$ and parallel spins. With $\gamma_k(m,m')=\langle lm|C^k_{m-m'}|lm'\rangle$, the Slater--Condon rule for this determinant gives the same value:
\begin{equation}
\sum_{m<m'}\left[\gamma_2(m,m)\,\gamma_2(m',m')-\gamma_2(m,m')^2\right]=-0.3061.
\end{equation}

For the repeated term, let ${}^2D_{\rm I}$ be the normalised ${}^1S$ column of the projector, with a positive ${}^1S$ coefficient. Let ${}^2D_{\rm II}$ be the antisymmetric state orthogonal to it, with a positive ${}^1D$ coefficient. These choices fix the sign of the off-diagonal element. Equations \eqref{eq:red}, \eqref{eq:W} and \eqref{eq:d3} give the full set, with $f_k$ scaled so that the diagonal entries are integers:
\begin{center}
\begin{tabular}{lrrrr}
Term & $W_2$ & $W_4$ & $49\,f_2$ & $441\,f_4$\\ \hline
${}^4F$ & $0.1714$ & $0.3714$ & $-15$ & $-72$\\
${}^4P$ & $0.6000$ & $0.1333$ & $0$ & $-147$\\
${}^2H$ & $0.4286$ & $0.5619$ & $-6$ & $-12$\\
${}^2G$ & $0.2857$ & $0.6413$ & $-11$ & $13$\\
${}^2F$ & $0.8571$ & $0.3238$ & $9$ & $-87$\\
${}^2P$ & $0.4286$ & $0.5619$ & $-6$ & $-12$\\
${}^2D_{\rm I}$ & $0.8000$ & $0.8000$ & $7$ & $63$\\
${}^2D_{\rm II}$ & $0.6857$ & $0.4190$ & $3$ & $-57$\\
${}^2D_{\rm I},{}^2D_{\rm II}$ & $0.3928$ & $-0.2182$ & $13.75$ & $-68.74$
\end{tabular}
\end{center}
The last row is the off-diagonal element, from which nothing is subtracted. The pair formula \eqref{eq:pair} gives the same $2\times2$ matrices for ${}^2D$. The rows for ${}^2P$ and ${}^2H$ are equal, so under the stated premises these two terms are degenerate for any radial function.

For a numerical case, take a model $d^3$ ion with the assumed values $F^2=10$ eV and $F^4=6$ eV. Measured from ${}^4F$, the model has ${}^4P$ at $2.04$ eV, ${}^2G$ at $1.97$ eV, ${}^2P$ and ${}^2H$ at $2.65$ eV, and ${}^2F$ at $4.69$ eV. Diagonalising the $2\times2$ matrix $f_2F^2+f_4F^4$ places its two ${}^2D$ terms at $2.87$ eV and $7.34$ eV above ${}^4F$.